**Square-root growth of acid displacement in a post-exposure bake**

For constant diffusivity D, the RMS displacement σ along one axis after time t obeys σ² = 2Dt, so 6 nm after 30 s becomes 8.49 nm after 60 s. The program asserts this against a finite-volume solution of the diffusion equation and a three-dimensional random walk, which give 8.485 nm and 8.47 nm. It also asserts that the computed profile is Gaussian to within 1% of the peak, and that uniform first-order acid loss leaves σ unchanged. Further assertions cover an initial blur, a diffusivity that varies in time, and vertical diffusion between reflecting film surfaces. With the 30 s width held at 6 nm, the output gives 8.91 nm for wafer warm-up, 9.08 or 7.95 nm for a diffusivity drifting towards double or half its initial value, and 7.92 nm for one model of an immobile quencher. The quencher result changes to 7.99 nm on a grid twice as coarse, within the asserted tolerance of 0.1 nm. These cases use illustrative parameters and do not describe a particular resist.

## Numerical verification

```python
# Result under test: if diffusion alone gives acid an RMS displacement of 6 nm
# along one axis in 30 s, constant diffusivity D gives 6*sqrt(2) nm in 60 s.
# Symbols: sigma = RMS displacement along one axis, D = diffusivity, t = time,
# with sigma^2 = 2 D t. Lengths are in nm and times in s unless stated.
import math
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

t_short, t_long = 30.0, 60.0
sigma_short = 6.0
D = sigma_short**2 / (2 * t_short)
sigma_long = math.sqrt(2 * D * t_long)


def bake_sheet(diffusivity, dx=0.5, dt=0.02, start_rms=0.0,
               loss_rate=0.0, quencher=0.0):
    """Finite-volume bake of a unit sheet of acid.

    diffusivity is a function of time; quencher is its amount per nm
    relative to the initial acid. Returns RMS widths at both bake times,
    the positions, and the final acid amount in each cell.
    """
    half_cells = round(60 / dx)
    x = np.arange(-half_cells, half_cells + 1) * dx
    if start_rms > 0:
        acid = np.exp(-x**2 / (2 * start_rms**2))
        acid /= acid.sum()
    else:
        acid = np.zeros_like(x)
        acid[half_cells] = 1.0
    base = np.full_like(x, quencher * dx)
    save_steps = (round(t_short / dt), round(t_long / dt))
    widths = []
    for step in range(save_steps[1]):
        transfer = diffusivity((step + 0.5) * dt) * dt / dx**2 * np.diff(acid)
        acid[:-1] += transfer
        acid[1:] -= transfer
        acid *= math.exp(-loss_rate * dt)
        if quencher > 0:
            used = np.minimum(acid, base)
            acid -= used
            base -= used
        if step + 1 in save_steps:
            widths.append(math.sqrt(np.sum(acid * x**2) / acid.sum()))
    return widths, x, acid


# Diffusion equation: widths and full Gaussian profile.
pde_widths, x, acid = bake_sheet(lambda t: D)
gaussian = np.exp(-x**2 / (2 * sigma_long**2))
gaussian /= sigma_long * math.sqrt(2 * math.pi)
profile_error = np.max(np.abs(acid / 0.5 - gaussian)) / gaussian.max()
assert abs(pde_widths[0] - sigma_short) < 0.01
assert abs(pde_widths[1] - sigma_long) < 0.01
assert profile_error < 0.01

# Microscopic random walk on a cubic lattice, independent of the PDE.
rng = np.random.default_rng(12)
hop_length = 0.5
hops_short = round(3 * sigma_short**2 / hop_length**2)
walkers = 40000


def walk_block():
    counts = rng.multinomial(hops_short, [1 / 6] * 6, size=walkers)
    return hop_length * (counts[:, :3] - counts[:, 3:])


position_short = walk_block()
position_long = position_short + walk_block()
walk_axis = [math.sqrt(np.mean(p[:, 0]**2))
             for p in (position_short, position_long)]
walk_radial = [math.sqrt(np.mean(np.sum(p**2, axis=1)))
               for p in (position_short, position_long)]
# Sampling error of each RMS is below 0.4 percent.
assert abs(walk_axis[1] / sigma_long - 1) < 0.02
assert abs(walk_radial[1] / walk_radial[0] - math.sqrt(2)) < 0.02
assert abs(walk_radial[1] / math.sqrt(6 * D * t_long) - 1) < 0.02

# Uniform first-order loss changes the amount, not the RMS displacement.
loss_rate = 0.01
loss_widths, _, loss_acid = bake_sheet(lambda t: D, loss_rate=loss_rate)
assert abs(loss_widths[1] - sigma_long) < 0.01
assert abs(loss_acid.sum() - math.exp(-loss_rate * t_long)) < 1e-5

# Initial blur mistakenly included in the 6 nm.
start_blur = 2.0
D_blur = (sigma_short**2 - start_blur**2) / (2 * t_short)
blur_long = math.sqrt(2 * sigma_short**2 - start_blur**2)
blur_widths, _, _ = bake_sheet(lambda t: D_blur, start_rms=start_blur)
assert abs(blur_widths[0] - sigma_short) < 0.01
assert abs(blur_widths[1] - blur_long) < 0.01


def time_varying_case(relative_rate):
    """Calibrate at 30 s, predict at 60 s, and test with the PDE."""
    effective_short = quad(relative_rate, 0, t_short)[0]
    effective_long = effective_short + quad(relative_rate, t_short, t_long)[0]
    scale = sigma_short**2 / (2 * effective_short)
    predicted = math.sqrt(2 * scale * effective_long)
    widths, _, _ = bake_sheet(lambda t: scale * relative_rate(t))
    assert abs(widths[0] - sigma_short) < 0.01
    assert abs(widths[1] - predicted) < 0.01
    return predicted, effective_short, effective_long


# Wafer warm-up with thermally activated diffusion.
plate_C, room_C = 110.0, 23.0
plate_K = constants.convert_temperature(plate_C, 'Celsius', 'Kelvin')
activation_eV, warm_time = 1.0, 2.0
k_eV = constants.k / constants.e


def warm_rate(t):
    temperature = plate_K - (plate_C - room_C) * math.exp(-t / warm_time)
    return math.exp(-activation_eV / k_eV * (1 / temperature - 1 / plate_K))


warm_long, warm_eff_short, warm_eff_long = time_varying_case(warm_rate)

# Diffusivity drifting as the polymer deprotects.
drift_time = 30.0


def drift_rate(final_ratio):
    return lambda t: 1 + (final_ratio - 1) * (1 - math.exp(-t / drift_time))


rise_long = time_varying_case(drift_rate(2.0))[0]
fall_long = time_varying_case(drift_rate(0.5))[0]
assert fall_long < sigma_long < rise_long

# Immobile quencher with immediate neutralization.
quencher = 0.01


def quencher_case(dx):
    def mismatch(trial_D):
        widths, _, _ = bake_sheet(lambda t: trial_D, dx=dx, quencher=quencher)
        return widths[0] - sigma_short
    fitted_D = brentq(mismatch, D, 2.5, xtol=1e-4)
    widths, _, remaining = bake_sheet(lambda t: fitted_D, dx=dx,
                                      quencher=quencher)
    return fitted_D, widths[1], remaining.sum()


quench_D, quench_long, quench_left = quencher_case(0.5)
coarse_quench_long = quencher_case(1.0)[1]
# The neutralization front is resolved only to about one grid cell.
assert abs(quench_long - coarse_quench_long) < 0.1
assert quench_long < sigma_long

# Long bake on a slightly hotter plate than the short bake.
plate_shift = 1.0
hot_factor = math.exp(activation_eV / k_eV
                      * (1 / plate_K - 1 / (plate_K + plate_shift)))
hot_long = sigma_long * math.sqrt(hot_factor)

# Vertical displacement between reflecting film surfaces, averaged over depth.
film = 50.0
cells = 100
dz = film / cells
z = (np.arange(cells) + 0.5) * dz
laplacian = (np.diag(-2 * np.ones(cells)) + np.diag(np.ones(cells - 1), 1)
             + np.diag(np.ones(cells - 1), -1))
laplacian[0, 0] = laplacian[-1, -1] = -1
probability = expm(D * t_long / dz**2 * laplacian)
vertical_long = math.sqrt(np.sum(probability * (z[:, None] - z)**2) / cells)
odd = np.arange(1, 200, 2)
series = np.sum(np.exp(-(odd * math.pi / film)**2 * D * t_long) / odd**4)
vertical_series = math.sqrt(film**2 / 6 * (1 - 96 / math.pi**4 * series))
assert abs(vertical_long - vertical_series) < 0.02
assert vertical_long < sigma_long

print(f"Short and long bake times: {t_short:.0f}, {t_long:.0f} s")
print(f"RMS displacement per axis, short bake: {sigma_short:.2f} nm")
print(f"Mean square, short bake: {sigma_short**2:.1f} nm^2")
print(f"Mean square, long bake: {sigma_long**2:.1f} nm^2")
print(f"Diffusivity, per-axis convention: {D:.3f} nm^2/s")
print(f"Same diffusivity: {D * 1e-14:.2e} cm^2/s")
print(f"Diffusivity if 6 nm were radial 3D RMS: {D / 3:.3f} nm^2/s")
print(f"RMS displacement per axis, long bake: {sigma_long:.3f} nm")
print(f"Ratio of RMS displacements: {sigma_long / sigma_short:.4f}")
print(f"Wrong linear-in-time estimate: {sigma_short*t_long/t_short:.1f} nm")
print(f"PDE RMS, short and long: {pde_widths[0]:.3f}, {pde_widths[1]:.3f} nm")
print(f"PDE profile error / Gaussian peak: {profile_error:.1e}")
print(f"Random walk: {walkers} walkers, hop length {hop_length:.1f} nm")
print(f"Random-walk hops in short bake: {hops_short}")
print(f"Walk axis RMS, both: {walk_axis[0]:.2f}, {walk_axis[1]:.2f} nm")
print(f"Walk radial RMS, both: {walk_radial[0]:.2f}, {walk_radial[1]:.2f} nm")
print(f"Uniform loss rate: {loss_rate:.3f} 1/s")
print(f"Acid left after uniform loss, long bake: {loss_acid.sum():.3f}")
print(f"RMS with uniform loss, long bake: {loss_widths[1]:.3f} nm")
print(f"Initial blur included in 6 nm: {start_blur:.1f} nm")
print(f"Total RMS with that blur, long bake: {blur_long:.2f} nm")
print(f"Plate and room temperatures: {plate_C:.0f}, {room_C:.0f} deg C")
print(f"Activation energy: {activation_eV:.1f} eV")
print(f"Warm-up time constant: {warm_time:.1f} s")
print(f"Effective short bake with warm-up: {warm_eff_short:.2f} s")
print(f"Effective long bake with warm-up: {warm_eff_long:.2f} s")
print(f"RMS with warm-up, long bake: {warm_long:.2f} nm")
print(f"Diffusivity drift time constant: {drift_time:.0f} s")
print(f"RMS if D drifts towards double, long bake: {rise_long:.2f} nm")
print(f"RMS if D drifts towards half, long bake: {fall_long:.2f} nm")
print(f"Quencher per nm / initial sheet acid: {quencher:.3f} 1/nm")
print(f"Diffusivity refitted with quencher: {quench_D:.3f} nm^2/s")
print(f"Acid left with quencher, long bake: {quench_left:.3f}")
print(f"RMS with quencher, long bake: {quench_long:.2f} nm")
print(f"Same RMS on coarser grid: {coarse_quench_long:.2f} nm")
print(f"Plate temperature excess in long bake: {plate_shift:.1f} K")
print(f"Diffusivity factor from that excess: {hot_factor:.3f}")
print(f"RMS on hotter plate, long bake: {hot_long:.2f} nm")
print(f"Film thickness: {film:.0f} nm")
print(f"Vertical RMS between surfaces, long bake: {vertical_long:.2f} nm")
print("ALL CHECKS PASSED")
```

It prints:

```
Short and long bake times: 30, 60 s
RMS displacement per axis, short bake: 6.00 nm
Mean square, short bake: 36.0 nm^2
Mean square, long bake: 72.0 nm^2
Diffusivity, per-axis convention: 0.600 nm^2/s
Same diffusivity: 6.00e-15 cm^2/s
Diffusivity if 6 nm were radial 3D RMS: 0.200 nm^2/s
RMS displacement per axis, long bake: 8.485 nm
Ratio of RMS displacements: 1.4142
Wrong linear-in-time estimate: 12.0 nm
PDE RMS, short and long: 6.000, 8.485 nm
PDE profile error / Gaussian peak: 3.1e-04
Random walk: 40000 walkers, hop length 0.5 nm
Random-walk hops in short bake: 432
Walk axis RMS, both: 6.00, 8.47 nm
Walk radial RMS, both: 10.39, 14.71 nm
Uniform loss rate: 0.010 1/s
Acid left after uniform loss, long bake: 0.549
RMS with uniform loss, long bake: 8.485 nm
Initial blur included in 6 nm: 2.0 nm
Total RMS with that blur, long bake: 8.25 nm
Plate and room temperatures: 110, 23 deg C
Activation energy: 1.0 eV
Warm-up time constant: 2.0 s
Effective short bake with warm-up: 24.93 s
Effective long bake with warm-up: 54.93 s
RMS with warm-up, long bake: 8.91 nm
Diffusivity drift time constant: 30 s
RMS if D drifts towards double, long bake: 9.08 nm
RMS if D drifts towards half, long bake: 7.95 nm
Quencher per nm / initial sheet acid: 0.010 1/nm
Diffusivity refitted with quencher: 1.039 nm^2/s
Acid left with quencher, long bake: 0.606
RMS with quencher, long bake: 7.92 nm
Same RMS on coarser grid: 7.99 nm
Plate temperature excess in long bake: 1.0 K
Diffusivity factor from that excess: 1.082
RMS on hotter plate, long bake: 8.83 nm
Film thickness: 50 nm
Vertical RMS between surfaces, long bake: 7.68 nm
ALL CHECKS PASSED
```
